**Off-centre Gaussian expansion and semilocal pseudopotential integrals**

The program tests the expansion exp(−a|r−R|²) = 4π exp(−a(r²+R²)) Σ_l i_l(2arR) Σ_m Y_lm(r̂)Y_lm(R̂), where i_l is the modified spherical Bessel function of the first kind and Y_lm are real orthonormal harmonics. It asserts that the integral, Rodrigues and power-series forms of i_l agree, that the addition theorem and the projection of an s Gaussian hold, and that partial sums at a sample point respect the truncation bound. It also asserts the selection rule for the angular integrals with l and monomial degree up to 2. Six semilocal matrix elements, with s, p and d functions and two radial potentials, are compared with direct quadrature using a projector kernel that contains no harmonics; the largest deviation is 1.6 × 10⁻¹⁵ atomic units. Further assertions cover the closed radial integral for a Gaussian potential, the local limit of the sum over l, and the p–s element as a derivative with respect to the centre. For the model parameters, the l = 1 elements are 0.04722 hartree (s–s) and −0.00310 hartree (p_z–s), the latter after strong cancellation among three terms. A tight Gaussian with argument 800 shows that the unscaled factors leave the double-precision range while the scaled Bessel function remains finite.

## Numerical check

```python
"""
Result under test: the expansion of an off-centre Gaussian,
  exp(-a|r-R|^2) = 4 pi exp(-a(r^2+R^2)) sum_l i_l(2 a r R) sum_m Y_lm(r) Y_lm(R),
and the reduction of semilocal pseudopotential integrals
  <f| U(r) P_l |g>,  P_l = sum_m |lm><lm| about the origin,
to angular factors times one-dimensional radial integrals.
i_l: modified spherical Bessel function of the first kind; Y_lm: real harmonics.
f, g: Cartesian Gaussians (exponent, centre, powers). Atomic units throughout.
kappa: degree of a monomial in x, y, z; lam: Bessel order.
"""
from itertools import product
from math import comb, factorial, pi, sqrt
import mpmath as mp
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.special import eval_legendre, ive, lpmv, spherical_in

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def odd_factorial(n):
    """Double factorial of an odd integer n >= -1."""
    result = 1
    for k in range(n, 1, -2):
        result *= k
    return result


def real_harmonics(l, n):
    """Real orthonormal harmonics, m = -l..l, at unit vectors n[..., 3]."""
    n = np.asarray(n, dtype=float)
    phi = np.arctan2(n[..., 1], n[..., 0])
    rows = []
    for m in range(-l, l + 1):
        k = abs(m)
        norm = sqrt((2*l + 1)/(4*pi)*factorial(l - k)/factorial(l + k))
        row = norm*lpmv(k, l, n[..., 2])
        if m > 0:
            row = row*sqrt(2)*np.cos(k*phi)
        elif m < 0:
            row = row*sqrt(2)*np.sin(k*phi)
        rows.append(row)
    return np.array(rows)


# Product quadrature on the unit sphere
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(24)
phi_nodes = 2*pi*(np.arange(48) + 0.5)/48
ct, ph = np.meshgrid(cos_nodes, phi_nodes, indexing="ij")
st = np.sqrt(1 - ct**2)
SPHERE = np.stack([st*np.cos(ph), st*np.sin(ph), ct], axis=-1).reshape(-1, 3)
SPHERE_W = np.repeat(cos_weights, 48)*2*pi/48


def scaled_bessel(l, x):
    """exp(-x) i_l(x) for x > 0, free of overflow."""
    return np.sqrt(pi/(2*x))*ive(l + 0.5, x)


def gaussian(f, points):
    """Unnormalized Cartesian Gaussian at points[..., 3]."""
    exponent, centre, powers = f
    d = points - centre
    return np.prod(d**np.array(powers), axis=-1)*np.exp(
        -exponent*np.sum(d**2, axis=-1))


def normalization(f):
    exponent, _, powers = f
    denominator = np.prod([odd_factorial(2*k - 1) for k in powers])
    return (2*exponent/pi)**0.75*(4*exponent)**(sum(powers)/2)/sqrt(denominator)


def monomial_integral(powers, l, lam):
    """Matrix in (m, mu) of the integral of monomial * Y_lm * Y_lam,mu."""
    weight = SPHERE_W*np.prod(SPHERE**np.array(powers), axis=1)
    return (real_harmonics(l, SPHERE)*weight) @ real_harmonics(lam, SPHERE).T


def angular_table(f, l):
    """Coefficients indexed by (kappa, lam), each a vector in m."""
    _, centre, powers = f
    direction = centre/np.linalg.norm(centre)
    table = {}
    for part in product(*[range(k + 1) for k in powers]):
        kappa = sum(part)
        shift = 1.0
        for k, q, c in zip(powers, part, centre):
            shift *= comb(k, q)*(-c)**(k - q)
        for lam in range(max(l - kappa, 0), l + kappa + 1):
            if (l + kappa + lam) % 2 == 0:
                term = 4*pi*shift*monomial_integral(part, l, lam) @ \
                    real_harmonics(lam, direction)
                table[kappa, lam] = table.get((kappa, lam), 0) + term
    return table


def radial_integral(f, g, kappa, lam_f, lam_g, potential):
    """Radial integral including exp(-a A^2 - b B^2), in scaled form."""
    a, b = f[0], g[0]
    dist_a, dist_b = np.linalg.norm(f[1]), np.linalg.norm(g[1])

    def integrand(r):
        return (r**(2 + kappa)*potential(r)
                * np.exp(-a*(r - dist_a)**2 - b*(r - dist_b)**2)
                * scaled_bessel(lam_f, 2*a*dist_a*r)
                * scaled_bessel(lam_g, 2*b*dist_b*r))
    return quad(integrand, 0, 10, epsabs=1e-12, epsrel=1e-10, limit=200)[0]


def semilocal_terms(f, g, l, potential):
    """List of (kappa, lam_f, lam_g, angular factor, radial integral)."""
    terms = []
    for (kf, lf), cf in angular_table(f, l).items():
        for (kg, lg), cg in angular_table(g, l).items():
            radial = radial_integral(f, g, kf + kg, lf, lg, potential)
            terms.append((kf + kg, lf, lg, float(cf @ cg), radial))
    return terms


def semilocal_formula(f, g, l, potential):
    return sum(t[3]*t[4] for t in semilocal_terms(f, g, l, potential))


def semilocal_definition(f, g, l, potential):
    """Direct quadrature with the kernel (2l+1) P_l(n.n')/(4 pi)."""
    nodes, weights = np.polynomial.legendre.leggauss(80)
    r, w = 5*(nodes + 1), 5*weights
    points = r[:, None, None]*SPHERE[None, :, :]
    left = gaussian(f, points)*SPHERE_W
    right = gaussian(g, points)*SPHERE_W
    cosines = np.clip(SPHERE @ SPHERE.T, -1, 1)
    kernel = (2*l + 1)/(4*pi)*eval_legendre(l, cosines)
    return np.sum(w*r**2*potential(r)*np.sum((left @ kernel)*right, axis=1))


# Model parameters
a, b = 0.8, 0.5
A, B = np.array([0.5, 1.0, 1.0]), np.array([0.8, -0.4, 0.8])
dist_A, dist_B = np.linalg.norm(A), np.linalg.norm(B)
cos_gamma = A @ B/(dist_A*dist_B)
depth, zeta = 3.0, 1.2
p = a + b + zeta
s_A, s_B = (a, A, (0, 0, 0)), (b, B, (0, 0, 0))
pz_A, dxy_B = (a, A, (0, 0, 1)), (b, B, (1, 1, 0))
dzz_A = (a, A, (0, 0, 2))


def model_potential(r):
    return depth*np.exp(-zeta*r**2)


def screened_potential(r):
    return np.exp(-r)/r


# Legendre coefficient, Rodrigues form and power series of i_l
for l in range(7):
    for x in (0.3, 2.4, 9.0):
        reference = 0.5*quad(lambda u: np.exp(x*u)*eval_legendre(l, u), -1, 1,
                             epsabs=1e-13, epsrel=1e-12)[0]
        rodrigues = x**l/(2**(l + 1)*factorial(l))*quad(
            lambda u: (1 - u*u)**l*np.exp(x*u), -1, 1)[0]
        series = sum(x**l*(x*x/2)**k/(factorial(k)*odd_factorial(2*l + 2*k + 1))
                     for k in range(60))
        for value in (rodrigues, series, spherical_in(l, x)):
            assert abs(value - reference) < 1e-9*max(1, abs(reference))
        bound = x**l*np.exp(x*x/(4*l + 6))/odd_factorial(2*l + 1)
        assert reference <= bound*(1 + 1e-9) + 1e-12

# Addition theorem and projection of an off-centre s Gaussian
radius = 1.3
for l in range(6):
    Y_A, Y_B = real_harmonics(l, A/dist_A), real_harmonics(l, B/dist_B)
    assert abs(Y_A @ Y_B - (2*l+1)/(4*pi)*eval_legendre(l, cos_gamma)) < 1e-12
    direct = real_harmonics(l, SPHERE) @ (SPHERE_W*gaussian(s_A, radius*SPHERE))
    formula = 4*pi*np.exp(-a*(radius**2 + dist_A**2))*Y_A*spherical_in(
        l, 2*a*radius*dist_A)
    assert np.max(np.abs(direct - formula)) < 1e-11

# Pointwise expansion and rigorous truncation bound
point = np.array([0.0, 0.0, 1.0])
r_point = np.linalg.norm(point)
x_point = 2*a*r_point*dist_A
prefactor = np.exp(-a*(r_point**2 + dist_A**2))
exact_point = float(gaussian(s_A, point))
partial, convergence = 0.0, []
for L in range(21):
    partial += 4*pi*prefactor*spherical_in(L, x_point)*(
        real_harmonics(L, point/r_point) @ real_harmonics(L, A/dist_A))
    bound = (prefactor*x_point**(L + 1)*np.exp(x_point**2/(4*L + 10))
             / (odd_factorial(2*L + 1)*(1 - x_point/(2*L + 3))))
    assert abs(partial - exact_point) <= bound + 1e-14
    if L in (0, 2, 4, 6, 8):
        convergence.append((L, partial, abs(partial - exact_point), bound))
assert abs(partial - exact_point) < 1e-13

# Selection rule for the angular integrals, both directions
for l, kappa, lam in product(range(3), range(3), range(7)):
    largest = max(np.max(np.abs(monomial_integral(q, l, lam)))
                  for q in product(range(kappa + 1), repeat=3) if sum(q) == kappa)
    allowed = (max(l - kappa, 0) <= lam <= l + kappa
               and (l + kappa + lam) % 2 == 0)
    assert (largest > 1e-3) if allowed else (largest < 1e-12)

# Semilocal reduction against direct quadrature without harmonics
largest_deviation = 0.0
for f, g, l, potential in [(s_A, s_B, 0, model_potential),
                           (s_A, s_B, 1, model_potential),
                           (pz_A, s_B, 1, model_potential),
                           (pz_A, dxy_B, 2, model_potential),
                           (dzz_A, dxy_B, 0, screened_potential),
                           (pz_A, dxy_B, 1, screened_potential)]:
    deviation = abs(semilocal_formula(f, g, l, potential)
                    - semilocal_definition(f, g, l, potential))
    largest_deviation = max(largest_deviation, deviation)
    assert deviation < 1e-8


def closed_ss(l, centre):
    """Unnormalized s-s element for the Gaussian model potential."""
    d = np.linalg.norm(centre)
    alpha, beta = 2*a*d, 2*b*dist_B
    radial = sqrt(pi)/(4*p**1.5)*np.exp((alpha**2 + beta**2)/(4*p)) \
        * spherical_in(l, alpha*beta/(2*p))
    return depth*4*pi*(2*l + 1)*eval_legendre(l, centre @ B/(d*dist_B)) \
        * np.exp(-a*d**2 - b*dist_B**2)*radial


# Closed radial integral, local limit, normalization and centre derivative
N_s, N_p, N_B = normalization(s_A), normalization(pz_A), normalization(s_B)
ss_elements = []
for l in range(13):
    radial = radial_integral(s_A, s_B, 0, l, l, model_potential)
    angular = 4*pi*(2*l + 1)*eval_legendre(l, cos_gamma)
    assert abs(angular*radial - closed_ss(l, A)) < 1e-9
    ss_elements.append((angular, radial, N_s*N_B*angular*radial))
local = depth*N_s*N_B
for xa, xb in zip(A, B):
    local *= quad(lambda x: np.exp(-a*(x-xa)**2 - b*(x-xb)**2 - zeta*x*x),
                  -10, 10, epsabs=1e-13, epsrel=1e-11, limit=200)[0]
sum_ss = sum(e[2] for e in ss_elements)
assert abs(sum_ss - local) < 1e-9
for f, N in ((s_A, N_s), (pz_A, N_p), (s_B, N_B)):
    norm = N**2
    for k in f[2]:
        norm *= quad(lambda x: x**(2*k)*np.exp(-2*f[0]*x*x), -10, 10)[0]
    assert abs(norm - 1) < 1e-8
step = np.array([0.0, 0.0, 1e-4])
derivative = (closed_ss(1, A + step) - closed_ss(1, A - step))/(2e-4)/(2*a)
ps_terms = semilocal_terms(pz_A, s_B, 1, model_potential)
ps_raw = sum(t[3]*t[4] for t in ps_terms)
assert abs(ps_raw - derivative) < 1e-7
ps_element = N_p*N_B*ps_raw

# A tight Gaussian: the separate factors leave the double-precision range
tight_a, tight_r, tight_l = 100.0, 2.0, 2
tight_x = 2*tight_a*tight_r**2
naive_prefactor = np.exp(-2*tight_a*tight_r**2)
scaled = scaled_bessel(tight_l, tight_x)
reference = 0.5*mp.quad(lambda u: mp.exp(tight_x*(u-1))*mp.legendre(2, u),
                        [-1, 0.9, 0.98, 1])
log10_bessel = (tight_x + np.log(scaled))/np.log(10)
assert naive_prefactor == 0.0 and log10_bessel > np.log10(np.finfo(float).max)
assert abs(scaled/float(reference) - 1) < 1e-9

print(f"exponents a, b = {a}, {b} bohr^-2")
print(f"A = {A.tolist()} bohr, |A| = {dist_A:.4f} bohr")
print(f"B = {B.tolist()} bohr, |B| = {dist_B:.4f} bohr")
print(f"cos(gamma) = {cos_gamma:.6f}")
print(f"U(r): height {depth} hartree, exponent {zeta} bohr^-2")
print(f"p = a + b + zeta = {p:.4f} bohr^-2")
print(f"expansion point = {point.tolist()} bohr, x = {x_point:.4f}")
print(f"exact Gaussian at point = {exact_point:.10f}")
for L, value, error, bound in convergence:
    print(f"L={L}: sum {value:.10f}, error {error:.2e}, bound {bound:.2e}")
print(f"norms: s_A {N_s:.6f}, s_B {N_B:.6f} bohr^-3/2")
print(f"norm: pz_A {N_p:.6f} bohr^-5/2")
print("s-s elements: angular factor; radial integral (hartree bohr^3)")
for l in range(4):
    angular, radial, element = ss_elements[l]
    print(f"l={l}: angular {angular:.6f}, radial {radial:.8e}")
    print(f"l={l}: normalized element {element:.8f} hartree")
print(f"sum l=0..3 = {sum(e[2] for e in ss_elements[:4]):.8f} hartree")
print(f"sum l=0..12 = {sum_ss:.8f} hartree")
print(f"local matrix element = {local:.8f} hartree")
print(f"s-s, l=1 = {ss_elements[1][2]*HARTREE_EV:.6f} eV")
print("pz-s, l=1: angular (bohr^(1-k)), radial (hartree bohr^(3+k))")
for kappa, lf, lg, angular, radial in ps_terms:
    print(f"k={kappa}, orders {lf},{lg}: ang {angular:.6f}, rad {radial:.8e}")
    print(f"   normalized term = {N_p*N_B*angular*radial:.8f} hartree")
print(f"pz-s, l=1 total = {ps_element:.8f} hartree")
print(f"pz-s, l=1 total = {ps_element*HARTREE_EV:.6f} eV")
print(f"largest deviation from direct quadrature = {largest_deviation:.1e} a.u.")
print(f"tight case: a={tight_a} bohr^-2, r=R={tight_r} bohr, l={tight_l}")
print(f"tight case: x = {tight_x:.1f}, log10 i_l(x) = {log10_bessel:.3f}")
print(f"tight case: unscaled prefactor in double = {naive_prefactor:.1f}")
print(f"tight case: exp(-x) i_l(x) = {scaled:.8e}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
exponents a, b = 0.8, 0.5 bohr^-2
A = [0.5, 1.0, 1.0] bohr, |A| = 1.5000 bohr
B = [0.8, -0.4, 0.8] bohr, |B| = 1.2000 bohr
cos(gamma) = 0.444444
U(r): height 3.0 hartree, exponent 1.2 bohr^-2
p = a + b + zeta = 2.5000 bohr^-2
expansion point = [0.0, 0.0, 1.0] bohr, x = 2.4000
exact Gaussian at point = 0.3678794412
L=0: sum 0.1691651679, error 1.99e-01, bound 1.59e+00
L=2: sum 0.4073946688, error 3.95e-02, bound 1.43e-01
L=4: sum 0.3701991851, error 2.32e-03, bound 9.99e-03
L=6: sum 0.3677917689, error 8.77e-05, bound 3.56e-04
L=8: sum 0.3678783073, error 1.13e-06, bound 7.48e-06
norms: s_A 0.602875, s_B 0.423777 bohr^-3/2
norm: pz_A 1.078456 bohr^-5/2
s-s elements: angular factor; radial integral (hartree bohr^3)
l=0: angular 12.566371, radial 5.87152267e-02
l=0: normalized element 0.18850626 hartree
l=1: angular 16.755161, radial 1.10316015e-02
l=1: normalized element 0.04722287 hartree
l=2: angular -12.799081, radial 1.25896865e-03
l=2: normalized element -0.00411679 hartree
l=3: angular -39.336705, radial 1.03054230e-04
l=3: normalized element -0.00103569 hartree
sum l=0..3 = 0.23057665 hartree
sum l=0..12 = 0.23054226 hartree
local matrix element = 0.23054226 hartree
s-s, l=1 = 1.285000 eV
pz-s, l=1: angular (bohr^(1-k)), radial (hartree bohr^(3+k))
k=0, orders 1,1: ang -16.755161, rad 1.10316015e-02
   normalized term = -0.08447483 hartree
k=1, orders 0,1: ang 8.377580, rad 1.93868232e-02
   normalized term = 0.07422760 hartree
k=1, orders 2,1: ang 2.792527, rad 5.59732122e-03
   normalized term = 0.00714361 hartree
pz-s, l=1 total = -0.00310362 hartree
pz-s, l=1 total = -0.084454 eV
largest deviation from direct quadrature = 1.6e-15 a.u.
tight case: a=100.0 bohr^-2, r=R=2.0 bohr, l=2
tight case: x = 800.0, log10 i_l(x) = 344.230
tight case: unscaled prefactor in double = 0.0
tight case: exp(-x) i_l(x) = 6.22659180e-04
ALL CHECKS PASSED
```
